# The Landau-Zener Sweep: Survival Probability and Stokes Phase from Parabolic Cylinder Functions: a numerical check

```python
"""Linear two-level sweep (Landau-Zener), hbar = 1.

H(t) = [[rate*t/2, V], [V, -rate*t/2]],  rate = v*dF,  delta = V^2/rate.
Results under test, for a sweep from t = -infinity to +infinity:
  diabatic survival probability  P = exp(-2 pi delta)
  Stokes phase  phi = pi/4 + delta (ln delta - 1) + arg Gamma(1 - i delta)
and the parabolic cylinder solution from which both follow.
Scaled time is tau = t*sqrt(rate); scaled coupling is g = sqrt(delta).
Direct integration of the Schroedinger equation is the independent road.
Adiabatic vectors are real and continuous: upper (sin a, cos a),
lower (cos a, -sin a), with a running from 0 to pi/2.
"""
import numpy as np
import mpmath as mp
from scipy.integrate import solve_ivp, quad
from scipy.special import loggamma


def propagate(V, rate, t_start, t_end):
    """Diabatic propagator by direct numerical integration."""
    def rhs(t, y):
        d = 0.5 * rate * t
        return np.array([-1j * (d * y[0] + V * y[2]),
                         -1j * (d * y[1] + V * y[3]),
                         -1j * (V * y[0] - d * y[2]),
                         -1j * (V * y[1] - d * y[3])])
    sol = solve_ivp(rhs, (t_start, t_end), np.eye(2, dtype=complex).ravel(),
                    method="DOP853", rtol=1e-10, atol=1e-12)
    assert sol.success
    return sol.y[:, -1].reshape(2, 2)


def adiabatic_basis(difference, V):
    """Columns: upper and lower adiabatic vector."""
    a = 0.5 * np.arctan2(2 * V, -difference)
    return np.array([[np.sin(a), np.cos(a)], [np.cos(a), -np.sin(a)]])


def half_phase(V, rate, T):
    """Integral of the upper adiabatic energy from 0 to T."""
    return quad(lambda t: np.sqrt((0.5 * rate * t)**2 + V**2), 0, T,
                epsabs=1e-10, epsrel=1e-12, limit=300)[0]


def survival(delta):
    return np.exp(-2 * np.pi * delta)


def stokes_phase(delta):
    return (np.pi / 4 + delta * (np.log(delta) - 1)
            + loggamma(1 - 1j * delta).imag)


def crossing_matrix_numeric(V, rate, T):
    """Adiabatic transfer matrix with the dynamical phases removed."""
    U = propagate(V, rate, -T, T)
    M = adiabatic_basis(rate * T, V).T @ U @ adiabatic_basis(-rate * T, V)
    zeta = half_phase(V, rate, T)
    undo = np.diag([np.exp(1j * zeta), np.exp(-1j * zeta)])
    return undo @ M @ undo, U


def crossing_matrix_formula(delta):
    P, phi = survival(delta), stokes_phase(delta)
    stay, hop = np.sqrt(1 - P), np.sqrt(P)
    return np.array([[stay * np.exp(-1j * phi), hop],
                     [-hop, stay * np.exp(1j * phi)]])


def laplace_integrand(delta, z):
    return lambda s: mp.power(s, mp.mpc(0, delta)) * mp.exp(-z*s - s*s/2)


def closed_form(delta, tau):
    """c1, c2 from the Laplace integrals, checked against library D."""
    z = -mp.exp(0.25j * mp.pi) * tau
    f = laplace_integrand(delta, z)
    pieces = [0, 1, 3, 6, 14]
    pre = mp.exp(-z * z / 4) / mp.gamma(mp.mpc(1, delta))
    D_low = pre * mp.quad(f, pieces)
    D_high = pre * mp.quad(lambda s: (s + z) * f(s), pieces)
    assert abs(D_low - mp.pcfd(mp.mpc(-1, -delta), z)) < 1e-8
    assert abs(D_high - mp.pcfd(mp.mpc(0, -delta), z)) < 1e-8
    A = mp.exp(-mp.pi * delta / 4)
    c1 = A * D_high
    c2 = mp.sqrt(delta) * mp.exp(-0.75j * mp.pi) * A * D_low
    return np.array([complex(c1), complex(c2)])


T_scaled = 30.0   # end-point error of adiabatic amplitudes is about g/T^3

# Closed-form solution against direct integration, including its phase.
worst_closed = 0.0
for delta in (0.1, 0.6):
    g = np.sqrt(delta)
    zeta = half_phase(g, 1.0, T_scaled)
    phase0 = zeta - 0.5 * delta * (1 - np.log(delta))
    start = adiabatic_basis(-T_scaled, g)[:, 1] * np.exp(-1j * phase0)
    for tau in (-2.0, 0.7, 3.0):
        direct = propagate(g, 1.0, -T_scaled, tau) @ start
        error = np.max(np.abs(direct - closed_form(delta, tau)))
        worst_closed = max(worst_closed, error)
assert worst_closed < 2e-4

# Splitting of the contour for positive tau, and the two limits.
def contour_parts(delta, tau):
    z = -mp.exp(0.25j * mp.pi) * tau
    f = laplace_integrand(delta, z)
    direction = mp.exp(0.875j * mp.pi)
    ray = mp.quad(lambda r: direction * f(r * direction),
                  [0, 1 / tau, 5 / tau, 20 / tau, 60 / tau])
    line = mp.quad(lambda u: f(-z + u), [-10, -5, -2, 0, 2, 5, 10])
    return z, f, ray, line


delta = 0.1
z, f, ray, line = contour_parts(delta, 3.0)
split_error = abs(mp.quad(f, [0, 1, 3, 6, 14]) - ray - line)
assert split_error < 1e-8
tau_far = 30.0
z, f, ray, line = contour_parts(delta, tau_far)
ray_limit = mp.gamma(mp.mpc(1, delta)) * mp.power(z, mp.mpc(-1, -delta))
line_limit = (mp.sqrt(2 * mp.pi) * mp.power(-z, mp.mpc(0, delta))
              * mp.exp(z * z / 2))
ray_error = float(abs(ray / ray_limit - 1))
line_error = float(abs(line / line_limit - 1))
assert ray_error < 1.5 / tau_far**2 and line_error < 1.5 / tau_far**2

# Full sweeps: every element of the crossing matrix, modulus and phase.
table = []
for delta in (0.02, 0.1, 0.3, 1.0):
    g = np.sqrt(delta)
    M, _ = crossing_matrix_numeric(g, 1.0, T_scaled)
    assert np.max(np.abs(M - crossing_matrix_formula(delta))) < 2e-4
    table.append((delta, survival(delta), abs(M[0, 1])**2,
                  stokes_phase(delta), np.angle(M[1, 1])))
    expansion = (T_scaled**2 / 4 + delta * np.log(T_scaled)
                 + 0.5 * delta * (1 - np.log(delta)))
    assert (abs(half_phase(g, 1.0, T_scaled) - expansion)
            < delta**2 / T_scaled**2 + 1e-8)

# Limits and monotonic fall of the Stokes phase.
assert abs(stokes_phase(1e-6) - np.pi / 4) < 1e-4
assert abs(12 * 20 * stokes_phase(20.0) - 1) < 1e-3
assert np.all(np.diff(stokes_phase(np.geomspace(1e-4, 30, 400))) < 0)

# Worked example in Hartree atomic units.
V, dF, v, mass = 0.002, 0.02, 0.002, 50000.0
rate = v * dF
delta = V**2 / rate
g = np.sqrt(delta)
t_unit = 1 / np.sqrt(rate)
length = v * t_unit
kinetic = 0.5 * mass * v**2
T = T_scaled * t_unit
P, phi = survival(delta), stokes_phase(delta)
M, U = crossing_matrix_numeric(V, rate, T)
P_direct, phi_direct = abs(M[0, 1])**2, np.angle(M[1, 1])
assert abs(P_direct - P) < 2e-4 and abs(phi_direct - phi) < 5e-4
P_diabatic_T = abs(U[0, 0])**2
assert abs(P_diabatic_T - P) < 2.2 * g / T_scaled

lower_start = adiabatic_basis(-rate * T, V)[:, 1]
at_crossing = abs((propagate(V, rate, -T, 0.0) @ lower_start)[0])**2
at_crossing_formula = 0.5 * (1 + np.exp(-np.pi * delta))
assert abs(at_crossing - at_crossing_formula) < 2e-4

# Double passage with sudden reversal of the motion at x_turn.
fringes = []
for x_turn in (4.00, 4.02, 4.04):
    t_turn = x_turn / v
    forward = propagate(V, rate, -T, t_turn)
    back = propagate(V, -rate, -t_turn, T)
    final = back @ forward @ lower_start
    direct = abs(adiabatic_basis(-rate * T, V)[:, 0] @ final)**2
    Phi = 2 * half_phase(V, rate, t_turn)
    with_phase = 4 * P * (1 - P) * np.sin(Phi + phi)**2
    without = 4 * P * (1 - P) * np.sin(Phi)**2
    # the sudden turn itself mixes the levels by about 2 g/tau_turn^3
    assert abs(direct - with_phase) < 2e-3
    fringes.append((x_turn, Phi, direct, with_phase, without))
assert max(abs(row[2] - row[4]) for row in fringes) > 0.2

print("INPUT (atomic units)")
print(f"coupling V = {V:.4f} hartree")
print(f"force difference dF = {dF:.4f} hartree/bohr")
print(f"speed v = {v:.4f} a.u.")
print(f"reduced mass = {mass:.0f} electron masses")
print("INTERMEDIATE VALUES")
print(f"sweep rate v*dF = {rate:.3e} hartree per a.u. of time")
print(f"delta = {delta:.4f} (dimensionless)")
print(f"scaled coupling g = {g:.4f} (dimensionless)")
print(f"time unit of the sweep = {t_unit:.2f} a.u. of time")
print(f"distance covered in it = {length:.4f} bohr")
print(f"kinetic energy = {kinetic:.4f} hartree")
print(f"dF*distance/kinetic energy = {dF * length / kinetic:.4f}")
print("SINGLE PASSAGE (dimensionless; phases in rad)")
print(f"survival P, formula = {P:.5f}")
print(f"survival P, direct integration = {P_direct:.5f}")
print(f"diabatic population at tau = {T_scaled:.0f}: {P_diabatic_T:.5f}")
print(f"ringing scale g/tau there = {g / T_scaled:.5f}")
print(f"adiabatic stay probability 1-P = {1 - P:.5f}")
print(f"Stokes phase, formula = {phi:.5f} rad")
print(f"Stokes phase, direct integration = {phi_direct:.5f} rad")
print(f"arg Gamma(1-i delta) = {loggamma(1 - 1j * delta).imag:.5f} rad")
print(f"population 1 at crossing, formula = {at_crossing_formula:.5f}")
print(f"population 1 at crossing, direct = {at_crossing:.5f}")
print("TABLE: delta, P formula, P direct, phase formula, direct (rad)")
for row in table:
    print("{:.2f}  {:.5f}  {:.5f}  {:.5f}  {:.5f}".format(*row))
print("DOUBLE PASSAGE: turn (bohr), Phi (rad), adiabatic transition probability:")
print("direct, formula, formula without Stokes phase")
for row in fringes:
    print("{:.2f}  {:.4f}  {:.4f}  {:.4f}  {:.4f}".format(*row))
print(f"fringe ceiling 4P(1-P) = {4 * P * (1 - P):.5f}")
print("ACCURACY (dimensionless)")
print(f"closed form vs direct, largest error = {worst_closed:.1e}")
print(f"contour split at tau = 3, error = {float(split_error):.1e}")
print(f"ray limit at tau = {tau_far:.0f}, relative error = {ray_error:.1e}")
print(f"line limit at tau = {tau_far:.0f}, relative error = {line_error:.1e}")
print("checks complete")
```

It prints:

```
INPUT (atomic units)
coupling V = 0.0020 hartree
force difference dF = 0.0200 hartree/bohr
speed v = 0.0020 a.u.
reduced mass = 50000 electron masses
INTERMEDIATE VALUES
sweep rate v*dF = 4.000e-05 hartree per a.u. of time
delta = 0.1000 (dimensionless)
scaled coupling g = 0.3162 (dimensionless)
time unit of the sweep = 158.11 a.u. of time
distance covered in it = 0.3162 bohr
kinetic energy = 0.1000 hartree
dF*distance/kinetic energy = 0.0632
SINGLE PASSAGE (dimensionless; phases in rad)
survival P, formula = 0.53349
survival P, direct integration = 0.53347
diabatic population at tau = 30: 0.54694
ringing scale g/tau there = 0.01054
adiabatic stay probability 1-P = 0.46651
Stokes phase, formula = 0.51246 rad
Stokes phase, direct integration = 0.51245 rad
arg Gamma(1-i delta) = 0.05732 rad
population 1 at crossing, formula = 0.86520
population 1 at crossing, direct = 0.86520
TABLE: delta, P formula, P direct, phase formula, direct (rad)
0.02  0.88191  0.88190  0.69870  0.69870
0.10  0.53349  0.53347  0.51246  0.51245
0.30  0.15184  0.15185  0.28703  0.28701
1.00  0.00187  0.00186  0.08704  0.08704
DOUBLE PASSAGE: turn (bohr), Phi (rad), adiabatic transition probability:
direct, formula, formula without Stokes phase
4.00  80.8378  0.1052  0.1052  0.5555
4.02  81.6408  0.2057  0.2057  0.0016
4.04  82.4478  0.9130  0.9131  0.4789
fringe ceiling 4P(1-P) = 0.99551
ACCURACY (dimensionless)
closed form vs direct, largest error = 2.7e-05
contour split at tau = 3, error = 2.8e-17
ray limit at tau = 30, relative error = 1.1e-03
line limit at tau = 30, relative error = 5.6e-05
checks complete
```
